# Mean Discommensuration Spacing in a K2SeO4-Type Incommensurate Wave: verification in Python

```python
# Result under test: a wave with q = (1 - delta) a*/3 and a p-fold phase energy
# has discommensurations (phase walls) with mean spacing 3/(p*delta) parent cells,
# that is 1/(2*delta) for p = 6, if q gives the mean phase advance per cell
# and all walls have the same sense.
# Symbols: Q = A exp(i phi) is the order parameter relative to the locked wave,
# u_n = Re[Q_n exp(2 pi i n/3)] the displacement in cell n, P the polarization,
# ell the wall-width parameter in cells, kappa the gradient stiffness,
# w the anisotropy strength; energies are in units of the amplitude well.
import numpy as np
import sympy as sp
from scipy.optimize import minimize

rng = np.random.default_rng(7)
KAPPA = 0.25


def relax(p, turns, ell, misfit=0.0, cells=300):
    """Relax a ring of cells, starting from a noisy plane wave."""
    n = np.arange(cells)
    w = 2 * KAPPA / (p * ell) ** 2
    rot = np.exp(2j * np.pi * misfit / 3)

    def energy(x):
        Q = x[:cells] + 1j * x[cells:]
        r = np.abs(Q)
        D = np.roll(Q, -1) * rot - Q
        E = np.sum((r**2 - 1) ** 2 / 4 + KAPPA / 2 * np.abs(D) ** 2
                   + w / 2 * (r**p + (Q**p).real))
        g = (r**2 - 1) * Q + KAPPA * (np.conj(rot) * np.roll(D, 1) - D)
        g = g + w * p / 2 * (r ** (p - 2) * Q + np.conj(Q ** (p - 1)))
        return E, np.concatenate([g.real, g.imag])

    phase = -2 * np.pi * turns * n / cells + 0.1 * rng.standard_normal(cells)
    start = np.concatenate([np.cos(phase), np.sin(phase)])
    res = minimize(energy, start, jac=True, method="L-BFGS-B",
                   options=dict(maxiter=8000, maxfun=20000, maxcor=20,
                                ftol=1e-15, gtol=1e-7))
    assert np.max(np.abs(energy(res.x)[1])) < 1e-4
    return res.x[:cells] + 1j * res.x[cells:], w


def satellite(u):
    """Wavevector of the strongest Fourier component, in units of a*."""
    s = np.abs(np.fft.rfft(u))
    s[0] = 0
    return np.argmax(s) / len(u)


def displacement(Q):
    return (Q * np.exp(2j * np.pi * np.arange(len(Q)) / 3)).real


def count_walls(Q, p):
    """Number of separate regions where the anisotropy energy is high."""
    high = np.cos(p * np.angle(Q)) > 0
    return int(np.sum(~high & np.roll(high, -1)))


# Symmetry: translation Q -> exp(2 pi i/3) Q, mirror Q -> -Q.
def invariant(a, b, odd_partner=False):
    z = np.exp(0.37j)
    mono = lambda q: q**a * np.conj(q) ** b
    sign = -1 if odd_partner else 1
    return (abs(mono(z * np.exp(2j * np.pi / 3)) - mono(z)) < 1e-9
            and abs(sign * mono(-z) - mono(z)) < 1e-9)


orders = [a + b for a in range(9) for b in range(9) if a != b and invariant(a, b)]
lowest_order = min(orders)
assert lowest_order == 6
assert invariant(3, 0, odd_partner=True) and not invariant(3, 0)

# Eliminating the polarization produces the sixfold term.
P, A, g, chi = sp.symbols("P A g chi", positive=True)
phi = sp.symbols("phi", real=True)
f = P**2 / (2 * chi) - g * P * A**3 * sp.sin(3 * phi)
f_min = f.subs(P, sp.solve(sp.diff(f, P), P)[0])
claim = -chi * g**2 * A**6 / 4 * (1 - sp.cos(6 * phi))
assert sp.simplify((f_min - claim).rewrite(sp.exp).expand()) == 0

# Main example and its mean spacing.
delta = 0.02
a_nm = 0.76
spacing = 1 / (2 * delta)
print("INPUT AND MAIN RESULT")
print(f"delta = {delta:.3f}; q = {(1 - delta) / 3:.6f} a*")
print(f"rough cell length a = {a_nm:.2f} nm")
print(f"lowest phase-dependent order in Q alone = {lowest_order}")
print(f"mean phase slope = {-2 * np.pi * delta / 3:.6f} rad per cell")
print(f"phase step per wall = {-np.pi / 3:.6f} rad")
print(f"formula: mean spacing = {spacing:.3f} cells = {spacing * a_nm:.1f} nm")

# Relaxed rings: satellite position and wall count are measured separately.
# At ell = 8 the counted walls are overlapping phase steps, not distinct walls.
print("RELAXED RINGS OF 300 CELLS")
cases = [(6, 2, 2.0, 0.0), (6, 3, 2.0, 0.0), (6, 6, 2.0, 0.0),
         (6, 2, 8.0, 0.0), (6, 2, 2.0, 0.05), (3, 2, 2.0, 0.0)]
main = None
for p, turns, ell, misfit in cases:
    Q, w = relax(p, turns, ell, misfit)
    q = satellite(displacement(Q))
    d = 1 - 3 * q
    walls = count_walls(Q, p)
    assert walls > 0 and d > 0
    assert abs(len(Q) / walls - 3 / (p * d)) < 1e-6
    print(f"p={p} ell={ell:.0f} cells misfit={misfit:.2f}: delta={d:.3f}, "
          f"walls={walls}, spacing={len(Q) / walls:.2f} cells")
    if main is None:
        main = (Q, w, ell, q, walls)

Q, w, ell, q, walls = main
N = len(Q)
assert abs(q - (1 - delta) / 3) < 1e-9
assert abs(N / walls - spacing) < 1e-9

# Polarization pattern and individual gaps in the main ring. The small spread
# of the gaps is left over from the starting noise, because the minimizer stops
# before they even out; at the full minimum every gap is 25 cells.
pol = (Q**3).imag
nxt = np.roll(pol, -1)
idx = np.where(pol * nxt < 0)[0]
assert len(idx) == walls
pos = idx + pol[idx] / (pol[idx] - nxt[idx])
gaps = np.diff(np.append(pos, pos[0] + N))
pol_period = 1 / satellite(pol)
assert abs(pol_period - 1 / delta) < 1e-6

# Wall slope against the single-wall formula; the allowance is ample for the
# amplitude dip and the finite cell length, which change the slope by about 2%
# or less, depending on where the wall centre sits between the cells.
slope = np.max(np.abs(np.angle(np.roll(Q, -1) * np.conj(Q))))
slope_formula = 1 / (3 * np.sqrt(KAPPA / (18 * w)))
assert abs(slope / slope_formula - 1) < 0.12
amp_min = np.min(np.abs(Q))
assert amp_min > 0.9
power = np.abs(np.fft.fft(Q)) ** 2
print("DETAILS OF THE FIRST RING (p=6, ell=2)")
print(f"kappa = {KAPPA:.3f}, w = {w:.6f} (amplitude-well units)")
print(f"main satellite = {q:.6f} a*")
print(f"smallest gap = {gaps.min():.2f}, largest gap = {gaps.max():.2f} cells")
print(f"polarization period = {pol_period:.2f} cells = {pol_period * a_nm:.1f} nm")
print(f"largest phase slope = {slope:.4f}, wall formula = "
      f"{slope_formula:.4f} rad per cell")
print(f"wall thickness (step/slope) = {np.pi / 3 / slope:.2f} cells")
print(f"smallest / largest amplitude = {amp_min:.4f} / {np.max(np.abs(Q)):.4f}")
print(f"main-satellite share of intensity = {power.max() / power.sum():.4f}")

# Ideal staircase: the main satellite sits at the mean wavevector.
n = np.arange(300)
stairs = np.exp(1j * (np.pi / 6 - np.pi / 3 * (n // 25)))
wave = stairs * np.exp(2j * np.pi * n / 3)
share = np.abs(np.fft.fft(wave) / 300) ** 2
rank = np.argsort(share)[::-1]
sinc2 = lambda j: np.sinc(1 / 6 - j) ** 2
assert abs(rank[0] / 300 - (1 - delta) / 3) < 1e-9
assert abs(rank[1] / 300 - (1 + 5 * delta) / 3) < 1e-9
assert abs(share[rank[0]] - sinc2(0)) < 1e-3
assert abs(share[rank[1]] - sinc2(1)) < 1e-3
print("IDEAL STAIRCASE")
print(f"strongest satellite {rank[0] / 300:.6f} a*, share {share[rank[0]]:.4f}")
print(f"second satellite {rank[1] / 300:.6f} a*, share {share[rank[1]]:.4f}")

# Walls of one sense, shifted by at most 5 cells from even places, leave the
# strongest satellite at the mean phase slope, so it gives the mean spacing.
# Strong bunching can move that satellite, and the formula then fails.
# The wall-antiwall pairs added here spoil the total count.
M = 3000
steps = np.zeros(M)
base = 25 * np.arange(120)
places = base + 5 + rng.integers(-5, 6, size=120)
steps[places] = -1
irregular_gaps = np.diff(np.append(places, places[0] + M))
paired = steps.copy()
paired[base[::12] + 15] = 1
paired[base[::12] + 20] = -1
print("IRREGULAR STAIRCASES OF 3000 CELLS")
print(f"gaps range from {irregular_gaps.min()} to {irregular_gaps.max()} cells")
results = []
for name, s in (("same sense", steps), ("with pairs", paired)):
    ph = np.pi / 6 + np.pi / 3 * np.cumsum(s)
    d = 1 - 3 * satellite(np.cos(2 * np.pi * np.arange(M) / 3 + ph))
    total = np.count_nonzero(s)
    results.append((1 / (2 * d), M / total))
    print(f"{name}: delta = {d:.4f}, walls = {total}, formula spacing = "
          f"{1 / (2 * d):.2f}, true = {M / total:.2f} cells")
assert abs(results[0][0] - results[0][1]) < 1e-6
assert abs(results[1][0] - spacing) < 1e-6
assert results[1][1] < 0.9 * results[1][0]

# Sensitivity of the worked numbers.
print("SENSITIVITY")
for d in (0.019, 0.021, 0.070):
    print(f"delta = {d:.3f}: spacing = {1 / (2 * d):.2f} cells = "
          f"{a_nm / (2 * d):.1f} nm")
print(f"error of 0.01 nm in a shifts the spacing by {0.01 * spacing:.2f} nm")
print("verified")
```

Output:

```
INPUT AND MAIN RESULT
delta = 0.020; q = 0.326667 a*
rough cell length a = 0.76 nm
lowest phase-dependent order in Q alone = 6
mean phase slope = -0.041888 rad per cell
phase step per wall = -1.047198 rad
formula: mean spacing = 25.000 cells = 19.0 nm
RELAXED RINGS OF 300 CELLS
p=6 ell=2 cells misfit=0.00: delta=0.020, walls=12, spacing=25.00 cells
p=6 ell=2 cells misfit=0.00: delta=0.030, walls=18, spacing=16.67 cells
p=6 ell=2 cells misfit=0.00: delta=0.060, walls=36, spacing=8.33 cells
p=6 ell=8 cells misfit=0.00: delta=0.020, walls=12, spacing=25.00 cells
p=6 ell=2 cells misfit=0.05: delta=0.020, walls=12, spacing=25.00 cells
p=3 ell=2 cells misfit=0.00: delta=0.020, walls=6, spacing=50.00 cells
DETAILS OF THE FIRST RING (p=6, ell=2)
kappa = 0.250, w = 0.003472 (amplitude-well units)
main satellite = 0.326667 a*
smallest gap = 24.97, largest gap = 25.06 cells
polarization period = 50.00 cells = 38.0 nm
largest phase slope = 0.1686, wall formula = 0.1667 rad per cell
wall thickness (step/slope) = 6.21 cells
smallest / largest amplitude = 0.9878 / 1.0000
main-satellite share of intensity = 0.9662
IDEAL STAIRCASE
strongest satellite 0.326667 a*, share 0.9120
second satellite 0.366667 a*, share 0.0366
IRREGULAR STAIRCASES OF 3000 CELLS
gaps range from 15 to 35 cells
same sense: delta = 0.0200, walls = 120, formula spacing = 25.00, true = 25.00 cells
with pairs: delta = 0.0200, walls = 140, formula spacing = 25.00, true = 21.43 cells
SENSITIVITY
delta = 0.019: spacing = 26.32 cells = 20.0 nm
delta = 0.021: spacing = 23.81 cells = 18.1 nm
delta = 0.070: spacing = 7.14 cells = 5.4 nm
error of 0.01 nm in a shifts the spacing by 0.25 nm
verified
```
